# Weibull Slope and the Effect of Burn-In on Low-k Dielectrics: verification in Python

```python
"""Burn-in of Weibull units: S(t) = exp(-(t/eta)**beta).
Claim: after an equivalent use time b, survivors fail less often than fresh
units in any later time t if beta < 1, equally if beta = 1, more if beta > 1.
eta: scale life, beta: slope, b: burn-in expressed as time at use conditions.
The claim holds if all units share one beta and one eta; a mixture is tested
as a counterexample.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.stats import weibull_min


def added_hazard(b, t, beta, eta=1.0):
    return ((b + t) / eta)**beta - (b / eta)**beta


def fail(b, t, beta, eta=1.0):
    return -np.expm1(-added_hazard(b, t, beta, eta))


def integral(function, low, high):
    return quad(function, low, high, epsabs=1e-12, epsrel=1e-10, limit=300)[0]


def fail_from_density(b, t, beta):
    """Conditional failure probability from the density alone, eta = 1."""
    def density(x):
        return weibull_min.pdf(x, beta)
    lost = integral(density, 0, b) if b > 0 else 0.0
    return integral(density, b, b + t) / (1 - lost)


# Conditional failure and its ordering, from the density
for beta in (0.5, 0.8, 1.0, 1.3, 2.0):
    for t in (0.05, 0.5, 2.0):
        fresh = fail_from_density(0, t, beta)
        for b in (0.05, 0.5, 1.5):
            aged = fail_from_density(b, t, beta)
            assert abs(aged - fail(b, t, beta)) < 1e-7
            if beta == 1:
                assert abs(aged - fresh) < 1e-7
            else:
                assert (aged - fresh) * (beta - 1) > 1e-6

print("Mean remaining life in units of eta, fresh and at b = eta")
for beta in (0.5, 1.0, 2.0):
    life = [integral(lambda x: np.exp(-x**beta), b, np.inf) / np.exp(-b**beta)
            for b in (0.0, 1.0)]
    if beta == 1:
        assert abs(life[1] - life[0]) < 1e-7
    else:
        assert (life[1] - life[0]) * (1 - beta) > 0.01
    print(f"  slope {beta}: {life[0]:.4f}, {life[1]:.4f}")


# Slope 1/2 as a population of constant but unequal failure rates
def rate_density(rate):
    return np.exp(-0.25 / rate) / (2 * np.sqrt(np.pi) * rate**1.5)


print("Selection at slope 0.5: mean rate and variance (eta = 1)")
for b in (0.25, 1.0, 4.0):
    moments = [integral(lambda r: r**p * rate_density(r) * np.exp(-r * b),
                        0, np.inf) for p in range(3)]
    mean = moments[1] / moments[0]
    variance = moments[2] / moments[0] - mean**2
    assert abs(moments[0] - np.exp(-np.sqrt(b))) < 1e-7
    assert abs(mean - 0.5 / np.sqrt(b)) < 1e-6
    assert abs(variance - 0.25 / b**1.5) < 1e-5
    print(f"  b = {b}: {mean:.4f}, {variance:.4f}")

# Defect paths: a chip dies when all n sites of any one path are defective
rng = np.random.default_rng(7)
CHIPS, PATHS, FRESH_HAZARD, SPEEDUP = 20000, 400, 0.16, 5.0


def simulate_paths(n):
    use_time = (FRESH_HAZARD / PATHS)**(1 / n)   # site rate in use = 1
    burn_time = use_time / SPEEDUP               # site rate in burn-in = 5
    shape = (CHIPS, PATHS, n)
    hit = rng.random(shape, dtype=np.float32) < -np.expm1(-SPEEDUP * burn_time)
    dead = hit.all(axis=2).any(axis=1)
    kept = hit[~dead]
    later = rng.random(kept.shape, dtype=np.float32) < -np.expm1(-use_time)
    broken = (kept | later).all(axis=2)
    damaged_before = kept.any(axis=2)
    share = (broken & damaged_before).sum() / broken.sum()
    return dead.mean(), broken.any(axis=1).mean(), share


print(f"Path simulation: {CHIPS} chips, {PATHS} paths, speedup {SPEEDUP:.0f}")
for n in (1, 2):
    burn_loss, later_loss, share = simulate_paths(n)
    predicted = -np.expm1(-FRESH_HAZARD * (2**n - 1))
    # Tolerance covers sampling noise and the finite number of paths
    assert abs(burn_loss + np.expm1(-FRESH_HAZARD)) < 0.015
    assert abs(later_loss - predicted) < 0.03
    print(f"  {n} site(s): burn-in loss {burn_loss:.3f}, later {later_loss:.3f}")
    print(f"    Weibull later {predicted:.3f}, pre-damaged share {share:.3f}")
    if n == 2:
        assert abs(share - 2 / 3) < 0.03

# Low-k example: rough typical parameters
SPACING, USE_V, BURN_V = 20.0, 0.9, 1.5          # nm, V, V
USE_T, BURN_T, BURN_HOURS = 358.0, 398.0, 24.0   # K, K, h
GAMMA, ACTIVATION, TEST_FIELD = 17.0, 0.5, 4.0   # (cm/MV)^0.5, eV, MV/cm
YEAR, TARGET = 8760.0, 0.01
BOLTZMANN_EV = constants.k / constants.e


def field(voltage, spacing=SPACING):
    return 10 * voltage / spacing                # V/nm to MV/cm


def thermal_factor(energy):
    return np.exp(energy / BOLTZMANN_EV * (1 / USE_T - 1 / BURN_T))


def field_factor(spacing=SPACING):
    return np.exp(GAMMA * (np.sqrt(field(BURN_V, spacing))
                          - np.sqrt(field(USE_V, spacing))))


acceleration = field_factor() * thermal_factor(ACTIVATION)
b = acceleration * BURN_HOURS
ten_years = 10 * YEAR
print(f"Spacing {SPACING:.0f} nm; use {USE_V} V, {USE_T:.0f} K")
print(f"Burn-in {BURN_V} V, {BURN_T:.0f} K, {BURN_HOURS:.0f} h")
print(f"gamma {GAMMA:.0f} (cm/MV)^0.5, activation {ACTIVATION} eV")
print(f"Fields: use {field(USE_V):.2f}, burn-in {field(BURN_V):.2f} MV/cm")
print(f"Acceleration: field {field_factor():.2f}, "
      f"thermal {thermal_factor(ACTIVATION):.2f}, total {acceleration:.1f}")
print(f"Equivalent burn-in b = {b:.0f} h = {b / YEAR:.3f} yr")
print(f"b/t: {b / YEAR:.4f} for 1 yr, {b / ten_years:.4f} for 10 yr")

scale = {}
for beta in (0.5, 1.0, 2.0):
    eta = ten_years / (-np.log1p(-TARGET))**(1 / beta)
    scale[beta] = eta
    print(f"Slope {beta}: eta {eta:.3e} h, "
          f"factory loss {100 * fail(0, b, beta, eta):.4f} %")
    for years in (1, 10):
        t = years * YEAR
        fresh, aged = fail(0, t, beta, eta), fail(b, t, beta, eta)
        direct = fail_from_density(b / eta, t / eta, beta)
        assert abs(direct / aged - 1) < 1e-5
        rare_ratio = (1 + b / t)**beta - (b / t)**beta
        assert abs(aged / fresh / rare_ratio - 1) < 0.01
        print(f"  {years} yr: fresh {100 * fresh:.4f} %, "
              f"screened {100 * aged:.4f} %, ratio {aged / fresh:.4f}")

# Neglected effects on b: acceleration law and activation energy.
# eta at use is kept, so fresh ten-year failures stay at 1 % in each case.
linear_gamma = GAMMA / (2 * np.sqrt(TEST_FIELD))
linear_factor = np.exp(linear_gamma * (field(BURN_V) - field(USE_V)))
print(f"Linear law, d(ln life)/dE matched at {TEST_FIELD:.0f} MV/cm: "
      f"gamma {linear_gamma:.2f} cm/MV")
alternatives = (
    ("linear field", linear_factor * thermal_factor(ACTIVATION)),
    ("activation -0.1 eV", field_factor() * thermal_factor(ACTIVATION - 0.1)))
for name, factor in alternatives:
    other_b = factor * BURN_HOURS
    low, high = [100 * fail(other_b, ten_years, s, scale[s]) for s in (0.5, 2.0)]
    assert low < 100 * TARGET < high
    print(f"  {name}: b {other_b:.0f} h; 10 yr screened")
    print(f"    slope 0.5: {low:.4f} %, slope 2: {high:.4f} %")

# Neglected effect: chip-to-chip line spacing, normal distribution
SPACING_SD = 1.0


def spread_ratio(beta, nodes):
    x, weight = np.polynomial.hermite_e.hermegauss(nodes)
    weight = weight / weight.sum()
    spacing = SPACING + SPACING_SD * x
    eta = scale[beta] * np.exp(-GAMMA * (np.sqrt(field(USE_V, spacing))
                                        - np.sqrt(field(USE_V))))
    age = BURN_HOURS * thermal_factor(ACTIVATION) * field_factor(spacing)
    alive = np.exp(-(age / eta)**beta)
    screened = (weight @ (alive * fail(age, ten_years, beta, eta))
                / (weight @ alive))
    return screened / (weight @ fail(0, ten_years, beta, eta))


print(f"Spacing deviation {SPACING_SD:.0f} nm: 10 yr screened/fresh ratio")
shifts = []
for beta in scale:
    ratio = spread_ratio(beta, 41)
    shifts.append(abs(ratio - spread_ratio(beta, 21)))
    if beta == 1:
        assert 1 - ratio > 1e-6
        print(f"  slope 1.0: one minus ratio = {1 - ratio:.2e}")
    else:
        assert (ratio - 1) * (beta - 1) > 0
        print(f"  slope {beta}: {ratio:.4f}")
assert max(shifts) < 1e-6
print(f"  largest shift, 21 to 41 nodes: {max(shifts):.1e}")

# Mixture counterexample: both slopes exceed one, yet burn-in helps
WEAK_SHARE, WEAK_SLOPE, WEAK_ETA = 0.01, 1.2, 5000.0


def mixture(age):
    weak = WEAK_SHARE * np.exp(-(age / WEAK_ETA)**WEAK_SLOPE)
    strong = (1 - WEAK_SHARE) * np.exp(-(age / scale[2.0])**2)
    failed = (weak * fail(age, ten_years, WEAK_SLOPE, WEAK_ETA)
              + strong * fail(age, ten_years, 2.0, scale[2.0]))
    return failed / (weak + strong), weak / (weak + strong)


for slope, eta in ((WEAK_SLOPE, WEAK_ETA), (2.0, scale[2.0])):
    assert (added_hazard(b, ten_years, slope, eta)
            > added_hazard(0, ten_years, slope, eta))
fresh, aged = mixture(0.0), mixture(b)
best = minimize_scalar(lambda age: mixture(age)[0], bounds=(0, 60000),
                       method="bounded")
assert aged[0] < fresh[0]
assert best.fun < min(fresh[0], mixture(60000.0)[0])
print(f"Mixture: weak share {100 * WEAK_SHARE:.0f} %, slope {WEAK_SLOPE}, "
      f"eta {WEAK_ETA:.0f} h; main slope 2")
print(f"  10 yr: fresh {100 * fresh[0]:.3f} %, screened {100 * aged[0]:.3f} %")
print(f"  weak share after burn-in: {100 * aged[1]:.3f} %")
print(f"  best burn-in {best.x / acceleration:.1f} h: "
      f"10 yr failures {100 * best.fun:.3f} %")
print("OK")
```

Output:

```
Mean remaining life in units of eta, fresh and at b = eta
  slope 0.5: 2.0000, 4.0000
  slope 1.0: 1.0000, 1.0000
  slope 2.0: 0.8862, 0.3789
Selection at slope 0.5: mean rate and variance (eta = 1)
  b = 0.25: 1.0000, 2.0000
  b = 1.0: 0.5000, 0.2500
  b = 4.0: 0.2500, 0.0312
Path simulation: 20000 chips, 400 paths, speedup 5
  1 site(s): burn-in loss 0.147, later 0.150
    Weibull later 0.148, pre-damaged share 0.000
  2 site(s): burn-in loss 0.145, later 0.376
    Weibull later 0.381, pre-damaged share 0.666
Spacing 20 nm; use 0.9 V, 358 K
Burn-in 1.5 V, 398 K, 24 h
gamma 17 (cm/MV)^0.5, activation 0.5 eV
Fields: use 0.45, burn-in 0.75 MV/cm
Acceleration: field 27.62, thermal 5.10, total 140.8
Equivalent burn-in b = 3379 h = 0.386 yr
b/t: 0.3858 for 1 yr, 0.0386 for 10 yr
Slope 0.5: eta 8.672e+08 h, factory loss 0.1972 %
  1 yr: fresh 0.3173 %, screened 0.1766 %, ratio 0.5565
  10 yr: fresh 1.0000 %, screened 0.8234 %, ratio 0.8234
Slope 1.0: eta 8.716e+06 h, factory loss 0.0388 %
  1 yr: fresh 0.1005 %, screened 0.1005 %, ratio 1.0000
  10 yr: fresh 1.0000 %, screened 1.0000 %, ratio 1.0000
Slope 2.0: eta 8.738e+05 h, factory loss 0.0015 %
  1 yr: fresh 0.0100 %, screened 0.0178 %, ratio 1.7715
  10 yr: fresh 1.0000 %, screened 1.0767 %, ratio 1.0767
Linear law, d(ln life)/dE matched at 4 MV/cm: gamma 4.25 cm/MV
  linear field: b 438 h; 10 yr screened
    slope 0.5: 0.9321 %, slope 2: 1.0099 %
  activation -0.1 eV: b 2440 h; 10 yr screened
    slope 0.5: 0.8476 %, slope 2: 1.0554 %
Spacing deviation 1 nm: 10 yr screened/fresh ratio
  slope 0.5: 0.8221
  slope 1.0: one minus ratio = 5.11e-05
  slope 2.0: 1.0809
  largest shift, 21 to 41 nodes: 1.7e-14
Mixture: weak share 1 %, slope 1.2, eta 5000 h; main slope 2
  10 yr: fresh 1.990 %, screened 1.609 %
  weak share after burn-in: 0.538 %
  best burn-in 76.5 h: 10 yr failures 1.325 %
OK
```
